\section*{Why Square Cyclobutadiene and Cyclazine Invert Singlet and Triplet in PPP Theory}

\section{What is claimed, and in which model}

Q. I am told that square cyclobutadiene and cycl[3.3.3]azine break Hund's rule. Which states are meant?

A. In each molecule two electrons occupy two different orbitals $a,b$ outside a closed core, and the rule puts their triplet below their singlet. In square cyclobutadiene (CBD) $a,b$ are the degenerate nonbonding $\pi$ orbitals, and the comparison is vertical, at $D_{4h}$, between the open-shell singlet (conventionally $^1B_{1g}$) and $^3A_{2g}$; relaxation of the geometry is a separate question. Cyclazine has a closed-shell ground state $S_0$, and the pair is the excited HOMO$\to$LUMO singlet and triplet. I define the gap as $E_S-E_T$, negative when the rule is broken.

Q. What Hamiltonian do you use?

A. The Pariser--Parr--Pople (PPP) model, one $p_z$ orbital per atom $r$, in atomic units:
\begin{equation}
H=-\sum_{\langle rs\rangle\sigma}t_{rs}(c^\dagger_{r\sigma}c_{s\sigma}+\mathrm{h.c.})+\sum_r\alpha_rn_r+\sum_r\gamma_{rr}n_{r\uparrow}n_{r\downarrow}+\sum_{r<s}\gamma_{rs}(n_r-Z_r)(n_s-Z_s),
\end{equation}
with core charges $Z_r$ and the Ohno form $\gamma_{rs}=[R_{rs}^2+4/(U_r+U_s)^2]^{-1/2}$, so that $\gamma_{rr}=U_r$. Zero differential overlap (ZDO) keeps only density--density integrals between sites. For real orbitals with coefficients $c_{rp}$,
\begin{equation}
(pq|uv)=\sum_{rs}\rho^{pq}_r\gamma_{rs}\rho^{uv}_s,\qquad \rho^{pq}_r=c_{rp}c_{rq}.
\end{equation}
The Hubbard model is the case $\gamma_{rs}=U\delta_{rs}$. Carbon has the round parameters $t=2.4$ eV, $U=11$ eV, $\alpha=0$, $Z=1$.

\section{Exchange and disjoint orbitals}

Q. Where does the rule come from in this model, and how can it be switched off?

A. Take one configuration, core$^2ab$, with common orbitals. The singlet has the spatial pair function $(ab+ba)/\sqrt2$ and the triplet $(ab-ba)/\sqrt2$, with repulsions $J_{ab}\pm K_{ab}$, where $J_{ab}=(aa|bb)$ and $K_{ab}=(ab|ab)$. The closed core acts equally on both, so the gap is $2K_{ab}$, which is not negative when $\gamma$ is a positive semidefinite matrix. If no atom carries both orbitals, $\rho^{ab}_r=0$ for every $r$ and $K_{ab}=0$. Such orbitals are called disjoint.

In CBD, with atoms 1--4 round the ring, symmetry fixes the orbitals:
\begin{align}
1&=\tfrac12(1,1,1,1), & a&=\tfrac1{\sqrt2}(1,0,-1,0),\nonumber\\
4&=\tfrac12(1,-1,1,-1), & b&=\tfrac1{\sqrt2}(0,1,0,-1),
\end{align}
with hopping energies $-2t$ for 1, $0$ for $a,b$ and $+2t$ for 4. Orbitals $a,b$ are disjoint. Let $\gamma_0,\gamma_1,\gamma_2$ be the on-site, neighbour and diagonal repulsions. The densities $\rho^{1a}=\rho^{4a}=(1,0,-1,0)/2\sqrt2$, $\rho^{1b}=-\rho^{4b}=(0,1,0,-1)/2\sqrt2$ and $\rho^{14}=(1,-1,1,-1)/4$ give
\begin{equation}
K\equiv K_{1a}=K_{4a}=K_{1b}=K_{4b}=\frac{\gamma_0-\gamma_2}{4},\qquad K_{14}=\frac{\gamma_0-2\gamma_1+\gamma_2}{4},
\end{equation}
from $(2\gamma_0-2\gamma_2)/8$ and $(4\gamma_0-8\gamma_1+4\gamma_2)/16$.

Q. The pair is degenerate. If I rotate it to $x,y=(a\pm b)/\sqrt2$, both orbitals cover all atoms. Is the exchange not back?

A. The integral is back, but it belongs to another state. Since $\rho^{xy}=(\rho^{aa}-\rho^{bb})/2=\rho^{14}$, we have $K_{xy}=K_{14}$. Expanding, $xy+yx=aa-bb$, whereas $xx-yy=ab+ba$. The function $aa-bb$ has repulsion $J_{aa}-K_{ab}$, which lies $J_{aa}-J_{ab}=(\gamma_0+\gamma_2)/2-\gamma_1=2K_{14}$ above $ab+ba$. For a side of 1.45 \AA, $\gamma_0,\gamma_1,\gamma_2=11.000,\,7.371,\,5.919$ eV, so $K=1.270$ eV, $K_{14}=0.544$ eV and $J_{aa}-J_{ab}=8.460-7.371=1.09$ eV. The lowest singlet configuration is $1^2(ab)$, degenerate with the triplet.

\section{Dynamic spin polarisation}

Q. That gives a tie. What decides for the singlet?

A. Excitations of a core electron $i\to p$ into an empty orbital while $a,b$ stay singly occupied. The exchange-type term of $H$ that does this through $a$ is $K_a\sum_{\sigma\tau}a^\dagger_{p\sigma}a^\dagger_{a\tau}a_{i\tau}a_{a\sigma}$ with $K_a=(ia|ap)$; the factor $\frac12$ of the two-electron operator is cancelled by two equal orderings. Moving $a_{i\tau}$ past $a^\dagger_{a\tau}$ gives a minus sign, and the Pauli identity $\sum_\mu\sigma^\mu_{\alpha\beta}\sigma^\mu_{\gamma\delta}=2\delta_{\alpha\delta}\delta_{\beta\gamma}-\delta_{\alpha\beta}\delta_{\gamma\delta}$ gives
\begin{equation}
-K_a\sum_{\sigma\tau}(a^\dagger_{p\sigma}a_{i\tau})(a^\dagger_{a\tau}a_{a\sigma})=-K_a\left[\tfrac12E_{pi}n_a+2\,\mathbf S_{pi}\cdot\mathbf s_a\right],
\end{equation}
where $E_{pi}=\sum_\sigma a^\dagger_{p\sigma}a_{i\sigma}$ and $\mathbf S_{pi}=\frac12\sum a^\dagger_{p\sigma}\boldsymbol\sigma_{\sigma\tau}a_{i\tau}$. Collecting terms, the excitation operator is $f_{ip}E_{pi}+V$ with
\begin{align}
f_{ip}&=h_{ip}+\sum_{j}[2(ip|jj)-(ij|jp)]+(ip|aa)+(ip|bb)-\tfrac12(K_a+K_b),\nonumber\\
V&=-2\,\mathbf S_{pi}\cdot(K_a\mathbf s_a+K_b\mathbf s_b),
\end{align}
where $j$ runs over the core and $h$ includes the attraction to the charges $Z_s$. On the closed pair $i^2$, $E_{pi}$ makes a singlet of squared norm 2. The component $S^z_{pi}|i_\uparrow i_\downarrow\rangle=\frac12(|p_\uparrow i_\downarrow\rangle-|i_\uparrow p_\downarrow\rangle)$ has squared norm $\frac12$, and by rotational symmetry the three Cartesian components are orthogonal triplets of that norm. Hence $\|V\Phi\|^2=4\cdot\frac12\langle(K_a\mathbf s_a+K_b\mathbf s_b)^2\rangle$. Write the vector as $\frac12(K_a+K_b)\mathbf S+\frac12(K_a-K_b)\mathbf D$ with $\mathbf S=\mathbf s_a+\mathbf s_b$ and $\mathbf D=\mathbf s_a-\mathbf s_b$. Then $\mathbf S\cdot\mathbf D=s_a^2-s_b^2=0$, $\mathbf S^2=0$ or $2$, and $\mathbf D^2=3-\mathbf S^2=3$ or $1$, so
\begin{align}
\|V\Phi_S\|^2&=\tfrac32(K_a-K_b)^2,\nonumber\\
\|V\Phi_T\|^2&=\tfrac12(K_a-K_b)^2+(K_a+K_b)^2. \label{norms}
\end{align}
The spin-free part adds $2f_{ip}^2$ to both. The difference is $(K_a-K_b)^2-(K_a+K_b)^2=-4K_aK_b$. In second order each coupling lowers the energy by its square over a denominator; with the common denominator $\varepsilon_p-\varepsilon_i$ of orbital energies, and counting this class alone,
\begin{equation}
E_S-E_T=2K_{ab}+\sum_{ip}\frac{4K_aK_b}{\varepsilon_p-\varepsilon_i}. \label{gap}
\end{equation}

Q. A singlet has no spin density. How can it polarise the core?

A. The average $\langle\mathbf D\rangle$ is zero, but $\langle\mathbf D^2\rangle$ is not. At any instant the singlet has opposite spins on $a$ and $b$, and the core follows this pattern in a correlated way, which is what dynamic means. $\mathbf D$ is odd under exchange of the two spins, so it turns the $ab$ singlet into any of three triplet components, and an $ab$ triplet into the one singlet. That count is the ratio $3:1$ in Eq.~(\ref{norms}).

Q. Equation~(\ref{gap}) favours the singlet only if $K_aK_b<0$. Why should it be negative?

A. It follows from orthogonality in a Hubbard ring of $N=4n$ atoms. There $c_{ra}^2=2/N$ on one sublattice $A$ and $c_{rb}^2=2/N$ on the other, $B$, so
\begin{equation}
K_a+K_b=\frac{2U}{N}\Big(\sum_{r\in A}+\sum_{r\in B}\Big)c_{ri}c_{rp}=0 .
\end{equation}
Any integral containing both $a$ and $b$ has the factor $c_{ra}c_{rb}=0$ on its single site, so no other second-order term separates the spins, and the gap tends to $-\sum4K_a^2/(\varepsilon_p-\varepsilon_i)$ as $U\to0$. Each empty orbital is the partner of a core orbital $j$, equal to it on $A$ and opposite on $B$. Orthogonality of $i$ to the partner, together with orthonormality of $i,j$, gives $\sum_Ac_{ri}c_{rj}=\frac12\delta_{ij}$, so $K_a=U/N$ for partners and zero otherwise. For $N=8$ the partner denominators are $4t$ once and $2\sqrt2\,t$ twice:
\begin{equation}
\frac{E_S-E_T}{U^2}\to-\frac1{16}\Big(\frac1{4t}+\frac{2}{2\sqrt2\,t}\Big)=-0.02492\ \mathrm{eV}^{-1}.
\end{equation}
Full CI extrapolated to $U\to0$ gives $-0.02493$ eV$^{-1}$.

\section{Cyclobutadiene solved in full}

Q. Perturbation theory near a tie makes me uneasy. Can CBD be done without it?

A. Yes. Label states by their signs under the rotation $C_4$ ($a\to b$, $b\to-a$, $4\to-4$) and the reflection $\sigma$ through atoms 1 and 3 ($b\to-b$, the others fixed). The pair functions carry $ab+ba:(-,-)$, $ab-ba:(+,-)$, $aa-bb:(-,+)$, $aa+bb:(+,+)$. The pairs $1^2$ and $4^2$ and the configurations $1^24^2$, $a^2b^2$ carry $(+,+)$, and the pair $14$ carries $(-,+)$ for either spin. Configurations with one or three electrons in $a,b$ are odd under $C_4^2$ and drop out. The singlet block $(-,-)$ therefore holds $1^2(ab)_S$, $4^2(ab)_S$ and $(14)_T(ab)_T$ coupled to zero. The triplet block $(+,-)$ holds $1^2(ab)_T$, $4^2(ab)_T$ and $(14)_T(ab)_S$.

The reference energy $E_0$ comes from the determinant with $1,a,b$ spin up and $1$ spin down. The hopping energy is $-4t$. The site populations $\frac34$ and $\frac14$ give $4\cdot\frac3{16}\gamma_0$. All atoms are neutral, so between sites only exchange $-\gamma_{rs}(P_{rs\uparrow}^2+P_{rs\downarrow}^2)$ remains, with bond orders $|P_{rs\sigma}|=\frac14$, that is $-\gamma_{rs}/8$ for four neighbour and two diagonal pairs:
\begin{equation}
E_0=-4t+\tfrac34\gamma_0-\tfrac12\gamma_1-\tfrac14\gamma_2 .
\end{equation}
Orbitals 1 and 4 have the same uniform density, so Coulomb terms are equal in all three configurations. A closed pair exchanges $-K$ with each of $a,b$, so $4^2ab$ lies at $E_0+8t$. For singly occupied orbitals the exchange is $-K_{uv}(\frac12+2\mathbf s_u\cdot\mathbf s_v)$. In $1ab4$ this gives $-K_{14}$ for the $(14)$ triplet and $-2K-2K\,\mathbf S_{14}\cdot\mathbf S_{ab}$ for the four mixed pairs, against $-2K$ in the reference. Two triplets coupled to zero have $\mathbf S_{14}\cdot\mathbf S_{ab}=\frac12(0-2-2)=-2$, and $(ab)_S$ gives zero:
\begin{equation}
\Delta_S=4t-K_{14}+4K,\qquad \Delta_T=4t-K_{14}.
\end{equation}
The densities give $K_a=(1a|a4)=K$ and $K_b=-K$, and $f_{14}=0$ because $E_{41}$ carries $(-,+)$. Equation~(\ref{norms}) gives couplings $v_S=\sqrt6K$ and $v_T=\sqrt2K$. For the signs, take $\Phi_1=1^2ab$ and $\Phi_2=-V\Phi_1/v$. Since $S^z_{14}|4_\uparrow4_\downarrow\rangle=-S^z_{41}|1_\uparrow1_\downarrow\rangle$ and $\langle4^2|H|1^2\rangle=K_{14}$, the choice $\Phi_3=-4^2ab$ yields
\begin{equation}
H=E_0+\begin{pmatrix}0&-v&-K_{14}\\-v&\Delta&-v\\-K_{14}&-v&8t\end{pmatrix}.
\end{equation}
For 25 random parameter sets these eigenvalues were tested against the full CI spectrum in the site basis.

Q. The singlet has the larger coupling but also the larger denominator. Which wins?

A. Rotate to $P,M=(\Phi_1\pm\Phi_3)/\sqrt2$. Then $H_{PP}=E_0+4t-K_{14}=(\gamma_0-\gamma_2)/2=2K$, $H_{MM}=2K+2K_{14}$, $H_{PM}=(0-8t)/2=-4t$, $H_{P2}=-\sqrt2v$ and $H_{M2}=0$. With $E=2K+E'$ the diagonal in the order $M,P,\Phi_2$ is $(2K_{14},0,4K)$ for the singlet and $(2K_{14},0,0)$ for the triplet. Eliminating $M$ and $\Phi_2$, the eigenvalues are roots of
\begin{align}
f_S&=E'-\frac{16t^2}{E'-2K_{14}}-\frac{12K^2}{E'-4K},\nonumber\\
f_T&=E'-\frac{16t^2}{E'-2K_{14}}-\frac{4K^2}{E'} .
\end{align}
Let $t\ne0$, $K>0$ and $x=-E'_T$ for the lowest triplet. The trial vector $(P+\Phi_2)/\sqrt2$ has $E'=-2K$ and is not an eigenvector, because $P$ couples to $M$, so $x>2K$ strictly; the trial vector $M$ gives $E'_T<2K_{14}$ likewise. Using $f_T(E'_T)=0$,
\begin{equation}
f_S(E'_T)=\frac{12K^2}{x+4K}-\frac{4K^2}{x}=\frac{8K^2(x-2K)}{x(x+4K)}>0 .
\end{equation}
Below its poles $f_S$ is continuous and tends to $-\infty$ as $E'\to-\infty$, so it has a root below $E'_T$. Thus $E_S<E_T$ for these two blocks for every $t\ne0$, $\gamma_0>\gamma_2$ and any $\gamma_1$. The gap closes at $t=0$, where both blocks contain $E'=-2K$, and at $K=0$.

Q. And the numbers?

A. Here $\Delta_T=9.6-0.544=9.056$ eV and $\Delta_S=9.056+5.081=14.137$ eV, with $v_S=3.112$ eV and $v_T=1.796$ eV. In second order with these configuration energies as denominators, the singlet drops by $3.112^2/14.137=0.685$ eV and the triplet by $1.796^2/9.056=0.356$ eV; the term $-K_{14}^2/8t$ is common to both. The gap is $-0.329$ eV. Full CI gives $E_S=-7.241$ eV and $E_T=-6.898$ eV from $E_0=-6.515$ eV, a gap of $-0.343$ eV ($-7.9$ kcal/mol), and for these parameters they are the lowest singlet and triplet of the model. Second order errs by 4\% of the full CI gap. The polarised configuration has weight 0.047 in the singlet and 0.038 in the triplet. In the proof $x=9.44$ eV exceeds $2K=2.54$ eV, and $f_S(E'_T)=0.650$ eV.

Q. What happens at weak and strong repulsion?

A. In the Hubbard case $K=K_{14}=U/4$. For $U\ll t$ both denominators tend to $4t$, and the gap is $(-6+2)K^2/4t=-U^2/16t$. For $U\gg t$ diagonalise the $P,\Phi_2$ block first. The singlet block obeys $E'^2-UE'-\frac34U^2=0$, with lowest root $-U/2$ and $P$ weight $\frac34$; the triplet block has root $-U/2$ and $P$ weight $\frac12$. Coupling to $M$, a distance $U$ above, lowers each by $16t^2/U$ times that weight, so the gap is $(-12+8)t^2/U=-4t^2/U$, the antiferromagnetic exchange scale. Full CI gives $-5.97\times10^{-5}$ eV against the limit $-6\times10^{-5}$ eV at $U=0.048$ eV, and $-0.023996$ eV against $-0.024$ eV at $U=960$ eV.

\section{Two controls}

Q. Is there a similar diradical in which the mechanism does not help the singlet?

A. Trimethylenemethane. Its nonbonding orbitals vanish on the central atom and sum to zero over the three outer atoms, so each needs at least two of three sites and no disjoint choice exists. With $a=(1,-1,0)/\sqrt2$ and $b=(1,1,-2)/\sqrt6$, $\rho^{ab}=(1,-1,0)/\sqrt{12}$ and $K_{ab}=(\gamma_0-\gamma_{13})/6$. For bonds of 1.40 \AA, $2K_{ab}=(11-5.2255)/3=1.92$ eV. The H\"uckel core and empty orbitals have coefficients $+1/\sqrt6$ and $-1/\sqrt6$ on the outer atoms, so $\rho^{ap}=-\rho^{ia}$, $\rho^{bp}=-\rho^{ib}$ and $K_a=K_b=-(\gamma_0-\gamma_{13})/6$. The product $K_aK_b$ is positive, so by Eq.~(\ref{gap}) spin polarisation here favours the triplet. Full CI nevertheless reduces the gap to $+0.87$ eV through other configurations, and the triplet stays lowest.

Q. Real orbitals overlap. Does the result survive without ZDO?

A. In a minimal-basis check it does. For square CBD (C--H 1.08 \AA) in STO-3G, with full CI among the four $\pi$ orbitals in the frozen $\sigma$ core of the ROHF triplet, $K_{ab}=0.060$ eV, 3\% of $K_{xy}=1.97$ eV. One configuration then obeys Hund's rule by $0.119$ eV. The polarisation integrals are $\pm3.03$ eV, and the $\pi$ full CI gap is $-0.78$ eV. This level lacks $\sigma$ correlation, and its numbers are not converged in basis. With full CI among all $\pi$ orbitals of the basis in the same kind of frozen core, the gap is $-0.46$ eV in 6-31G (8 orbitals) and $-0.31$ eV in 6-31G* (16 orbitals), while $K_{ab}$ rises to 0.103 and 0.148 eV, 8\% and 12\% of $K_{xy}$. The sign is the same in all three bases; the STO-3G magnitude should not be relied on.

\section{Cyclazine}

Q. How much of this carries over to cyclazine?

A. Take 13 sites in $D_{3h}$ with bonds of 1.40 \AA, 14 electrons, round nitrogen parameters $Z=2$, $\alpha_N=-16$ eV, $U_N=15$ eV, $t_{CN}=2.0$ eV, and RHF orbitals of $S_0$. The HOMO $H$ ($a_1''$) is odd under the three vertical mirror planes, so it vanishes on N, on carbons 3a, 6a, 9a and on carbons 2, 5, 8, and lives on the other six carbons. The LUMO $L$ ($a_2''$) has weights 0.160 on N, 0.394 on the 3a set, 0.425 on 2, 5, 8 and 0.022 on the sites of $H$. The pair is nearly disjoint: $K_{HL}=0.0155$ eV beside $J_{HL}=5.03$ eV, and one configuration gives $+0.031$ eV. CIS places the $A_2'$ singlet and triplet at 0.744 and 0.723 eV, the lowest of each spin at that level, with gap $+0.021$ eV.

Q. Why does one need double excitations here, when CBD needed singles?

A. It is the same configuration counted from another origin: $i^1H^1L^1p^1$ is a single excitation of $H^1L^1$ and a double of $S_0$. The RHF condition $F_{ip}=0$ contains $2(ip|HH)-K_H$, so $f_{ip}=(ip|LL)-(ip|HH)-\frac12(K_L-K_H)$. Equation~(\ref{norms}) plus $2f_{ip}^2$ was tested against explicit determinants for all 30 pairs $i,p$.

Q. With long-range repulsion, are there not other terms that separate the spins?

A. There are. If the operator $W$ leading to a configuration touches at most one open shell, $W^\dagger W$ acts on one spin and commutes with rotations, so it is a constant; with orbital-energy denominators such configurations cancel in the gap. This removes the triples $ij\to pq$, $iH\to pq$ and $ij\to Lp$. As a test, the singlet--triplet difference of $\langle H^2\rangle-\langle H\rangle^2$ is 3.1891 eV$^2$ both in the full space and in the space of singles, doubles and the one remaining triple class $iH\to Lp$.

In the singles of $S_0$, in $i\to L$, $H\to p$ and in $iH\to Lp$, the spin-dependent route carries $\rho^{HL}$, as in $(iH|HL)$ or $(ip|HL)$, so the difference is at least linear in that small density. The pair doubles $HL\to pq$ and $ij\to HL$ are different. Between pair functions $(HL\pm LH)/\sqrt2$ and $(pq\pm qp)/\sqrt2$ the element is $A_{pq}\pm A_{qp}$ with $A_{pq}=(pH|qL)$, which survives for disjoint orbitals through intersite $\gamma_{rs}$; hole pairs behave alike. The squares differ by $4A_{pq}A_{qp}$. In CBD the corresponding elements $(1a|1b)$ and $(a4|b4)$ are proportional to $\gamma_{12}-\gamma_{14}-\gamma_{32}+\gamma_{34}=0$. The second-order terms for cyclazine, in eV, are:
\begin{center}
\begin{tabular}{lr}
$2K_{HL}$ & $+0.031$\\
singles of $S_0$ & $-0.010$\\
spin-polarising doubles & $-0.463$\\
pair doubles & $+0.228$\\
other doubles & $+0.005$\\
triples $iH\to Lp$ & $-0.002$\\
sum & $-0.212$
\end{tabular}
\end{center}
One shell with $\varepsilon_p-\varepsilon_i=10.99$ eV supplies $-0.339$ eV, that is $\sum K_HK_L=-0.339\times10.99/4=-0.93$ eV$^2$; shells at 16.2 and 16.6 eV add $-0.065$ and $-0.042$ eV.

Q. So the main opponent of inversion is not exchange?

A. Not in this model. The pair doubles cancel half of the polarisation term and are seven times $2K_{HL}$, so Eq.~(\ref{gap}) alone, $0.031-0.463=-0.432$ eV, overstates the inversion. The factor seven belongs to the PPP integrals. On the same frame (C--H 1.08 \AA), the 13 $\pi$ orbitals of RHF/STO-3G with ab initio integrals give $2K_{HL}=+0.24$ eV, pair doubles $+0.22$ eV and polarising doubles $-1.21$ eV, so there exchange and pair doubles oppose the inversion about equally; these minimal-basis values are themselves not converged. Part of the sign can be derived. The product $pq$ must transform as $HL$, that is $A_2'$. For the two components of one $e''$ shell this is the antisymmetric product, so $A_{qp}=-A_{pq}$, the singlet element vanishes and only the triplet is lowered. For $p,q$ in different shells symmetry leaves the sign open, and in this example those terms add only $-0.009$ eV to the $+0.237$ eV of the same-shell terms.

Q. What do variational calculations say?

A. Adding the polarising doubles to CIS moves the gap from $+0.021$ to $-0.434$ eV. All singles and doubles give $-0.238$ eV, and the same space with the polarising class removed gives $+0.210$ eV, so at this level that class is what inverts the order. Full CI over $1716^2$ determinants gives $-0.310$ eV ($-7.1$ kcal/mol). CISD misses 0.072 eV, 23\% of the full CI gap, and the second-order sum misses 0.098 eV, 32\% of it.

Q. May I compare these values with my spectra?

A. The sign and the dominance of the polarisation term, with caution; not the energies, and not the ratio of exchange to pair doubles, which goes from about $1:7$ to about $1:1$ when ab initio minimal-basis integrals replace the PPP ones. Full CI puts the singlet only 0.185 eV and the triplet 0.495 eV above $S_0$, far below the CIS values. It was run for the $A_2'$ pair and $S_0$ alone, and it is complete only within a $\pi$ model with ZDO, round parameters and a fixed $D_{3h}$ frame. Unlike CBD, cyclazine has no theorem behind it here. At second order the inversion needs the polarisation term to outweigh $2K_{HL}$ and the pair doubles together, 0.463 against 0.259 eV in this example, and a substitution that puts enough of $L$ on the atoms of $H$, or exchange from overlap densities that ZDO omits, works against that margin.

\section*{Values computed for the example and the checks}
\begin{verbatim}
e^2/(4 pi eps0): 14.3996 eV A
inputs t, U_C: 2.4, 11.0 eV
CBD side: 1.45 A
CBD g0, g1, g2: 11.0000, 7.3712, 5.9189 eV
CBD K_ab, K, K14: 0.0000, 1.2703, 0.5441 eV
CBD J_aa, J_ab: 8.4595, 7.3712 eV
CBD E0, Delta_S, Delta_T: -6.5153, 14.1370, 9.0559 eV
CBD v_S, v_T: 3.1115, 1.7964 eV
CBD 2nd-order SP: S, T, gap: -0.6848, -0.3564, -0.3285 eV
CBD full CI E_S, E_T, gap: -7.2409, -6.8981, -0.3428 eV
CBD full CI gap: -7.91 kcal/mol
CBD weights S (1^2ab,1ab4,4^2ab): 0.9494, 0.0469, 0.0037 
CBD weights T: 0.9599, 0.0380, 0.0020 
CBD x, 2K, f_S(E_T): 9.4386, 2.5405, 0.6498 eV
CBD Hubbard U, gap, limit: 0.048, -5.97003e-05, -6e-05 eV
CBD Hubbard U, gap, limit: 960, -0.0239955, -0.024 eV
8-ring gap/U^2: formula, full CI U->0: -0.02492, -0.02493 1/eV
bond length TMM, cyclazine: 1.40 A
TMM g13, 2K_ab, full CI gap: 5.2255, 1.9248, 0.8725 eV
STO-3G CBD C-H: 1.08 A
STO-3G K_ab, K_xy: 0.0596, 1.9674 eV
STO-3G (1a|a4), (1b|b4): 3.0336, -3.0336 eV
STO-3G gap: one config, pi full CI: 0.1192, -0.7815 eV
cyclazine alpha_N, U_N, t_CN: -16.0, 15.0, 2.0 eV
N pi population: 1.6066 electrons
eps_H, eps_L: 2.9167, 8.8241 eV
L weight on N, 3a set, H sites, 2/5/8: 0.1595, 0.3938, 0.0219, 0.4248 
J_HL, K_HL, 2K_HL: 5.0269, 0.0155, 0.0309 eV
lowest CIS singlets above RHF: 0.7435, 3.6447, 3.6447 eV
lowest CIS triplets above RHF: 0.7225, 2.0204, 2.0204 eV
H->L CIS singlet, triplet: 0.7435, 0.7225 eV
  SP shell: eps_p-eps_i, gap term: 10.9911, -0.3386 eV
  SP shell: eps_p-eps_i, gap term: 16.2103, -0.0646 eV
  SP shell: eps_p-eps_i, gap term: 16.6334, -0.0421 eV
2nd-order gap term, singles: -0.0103 eV
2nd-order gap term, SP doubles: -0.4633 eV
2nd-order gap term, pair doubles: 0.2278 eV
2nd-order gap term, other doubles: 0.0053 eV
2nd-order gap term, triples iH->Lp: -0.0022 eV
2K + SP; 2K + all classes: -0.4323, -0.2118 eV
variance S-T: small space, full: 3.1891, 3.1891 eV^2
gap CIS, CIS+SP: 0.0211, -0.4339 eV
gap CISD, CISD without SP: -0.2376, 0.2096 eV
full CI S1, T1 above S0: 0.185, 0.495 eV
cyclazine full CI gap: -0.310 eV
cyclazine full CI gap: -7.15 kcal/mol
\end{verbatim}
